# Image hopping in a defect supercell: Gamma versus the quarter point: verification in Python

```python
"""
Result under test: a defect orbital of energy e0 in a simple-cubic supercell of
edge L, with matrix element -t to its six nearest images, has the level
e0 - 6t at Gamma and exactly e0 at k = (2 pi/L)(1/4, 1/4, 1/4).

Symbols: theta = k L is the Bloch phase across the cell along one axis.
The same claim is then examined in an explicit host: a cubic lattice band with
hopping V and spacing a, one site lowered by U, isolated level at -D.
Energies are in eV from the host conduction edge, lengths in nm.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfc, ive

V, a, depth, n_cell = 3.0, 0.25, 2.0, 4
L = n_cell * a
quarter = np.pi / 2
iso_V = (V, V, V)


def kron3(x, y, z):
    return np.kron(np.kron(x, y), z)


def axis_sum(blocks):
    one = np.eye(len(blocks[0]))
    return (kron3(blocks[0], one, one) + kron3(one, blocks[1], one)
            + kron3(one, one, blocks[2]))


def twisted_ring(n, theta, v):
    h = 2 * v * np.eye(n, dtype=complex)
    for i in range(n):
        j = (i + 1) % n
        phase = np.exp(1j * theta) if j == 0 else 1.0
        h[i, j] -= v * phase
        h[j, i] -= v * np.conj(phase)
    return h


def cell_level(n, thetas, U, hops=iso_V):
    h = axis_sum([twisted_ring(n, th, v) for th, v in zip(thetas, hops)])
    h[0, 0] -= U
    return np.linalg.eigvalsh(h)[0]


def green(site, D, hops=iso_V, power=0):
    """Lattice integral of 1/(band energy + D); power=1 gives minus its slope."""
    def f(s):
        bessel = np.prod([ive(m, 2 * v * s) for m, v in zip(site, hops)])
        return s**power * np.exp(-D * s) * bessel
    return quad(f, 0, 25, epsabs=1e-13, epsrel=1e-10, limit=300)[0]


# Isolated defect: strength that places its level at the chosen depth
U = 1 / green((0, 0, 0), depth)
mass = const.hbar**2 / (2 * V * const.e * (a * 1e-9)**2) / const.m_e
kappa = np.arccosh(1 + depth / (2 * V)) / a
ratio = green((13, 0, 0), depth) / green((12, 0, 0), depth) * 13 / 12
assert abs(ratio / np.exp(-kappa * a) - 1) < 0.02  # finite-distance correction

# Defect band on a mesh that contains neither Gamma nor the quarter point
mesh = 2 * np.pi * (np.arange(7) + 0.5) / 7
points = np.array(list(itertools.product(mesh, repeat=3)))
band = np.array([cell_level(n_cell, p, U) for p in points])


def harmonic(R):
    return np.mean(band * np.prod(np.cos(points * np.array(R)), axis=1))


band_mean = harmonic((0, 0, 0))
shells = [(1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 0, 0)]
hop = {R: -harmonic(R) for R in shells}
t = hop[(1, 0, 0)]
E_gamma = cell_level(n_cell, (0, 0, 0), U)
E_quarter = cell_level(n_cell, (quarter,) * 3, U)

print(f"host hopping V = {V:.2f} eV, host spacing a = {a:.2f} nm")
print(f"supercell edge L = {L:.2f} nm, isolated level = {-depth:.4f} eV")
print(f"host band mass = {mass:.3f} electron masses")
print(f"defect site lowering U = {U:.3f} eV")
print(f"decay length 1/kappa = {1 / kappa:.3f} nm")
print(f"nearest-image hopping t = {t:.5f} eV")
print(f"nearest-neighbour Gamma shift -6t = {-6 * t:.4f} eV")
print(f"nearest-neighbour band width 12t = {12 * t:.4f} eV")
print(f"defect band mean = {band_mean:.4f} eV")
print(f"band mean minus isolated level = {band_mean + depth:.4f} eV")
print(f"full host model, Gamma level = {E_gamma:.4f} eV")
print(f"full host model, quarter-point level = {E_quarter:.4f} eV")

# Phase sums over cubic shells, from their definition
for R in shells:
    members = {tuple(s * c for s, c in zip(signs, perm))
               for perm in itertools.permutations(R)
               for signs in itertools.product((1, -1), repeat=3)}
    q_sum = sum(np.exp(1j * quarter * sum(m)) for m in members)
    expected = -6 if R == (2, 0, 0) else 0
    assert abs(q_sum - expected) < 1e-12
    print(f"shell {R}: {len(members)} images, quarter sum "
          f"{round(q_sum.real) + 0:d}, hopping {hop[R]:.5f} eV, "
          f"Gamma part {-len(members) * hop[R]:.4f} eV")

# Fourier series must predict levels at points that were not on the mesh
orders = list(itertools.product(range(-3, 4), repeat=3))
for theta, direct in ((0.0, E_gamma), (quarter, E_quarter)):
    series = sum(harmonic(R) * np.prod(np.cos(theta * np.array(R)))
                 for R in orders)
    assert abs(series - direct) < 1e-3  # harmonics beyond third order omitted

# Nearest-neighbour model as a real-space torus of 4 x 4 x 4 defects
size = 4
e0 = -depth
shift = np.roll(np.eye(size), 1, axis=0)
one = np.eye(size)
moves = [kron3(shift, one, one), kron3(one, shift, one), kron3(one, one, shift)]
adjacency = sum(m + m.T for m in moves)
identity = np.eye(size**3)
H = e0 * identity - t * adjacency


def bloch(theta):
    w = np.exp(1j * theta * np.arange(size)) / np.sqrt(size)
    return np.kron(np.kron(w, w), w)


v_q, v_0 = bloch(quarter), bloch(0.0)
torus_levels = np.linalg.eigvalsh(H)
assert np.linalg.norm(H @ v_q - e0 * v_q) < 1e-12
assert np.linalg.norm(H @ v_0 - (e0 - 6 * t) * v_0) < 1e-12
assert abs(torus_levels[0] - (e0 - 6 * t)) < 1e-12
assert abs(torus_levels[-1] - torus_levels[0] - 12 * t) < 1e-12
assert abs(torus_levels.mean() - e0) < 1e-12
print(f"torus model: Gamma level {(v_0.conj() @ H @ v_0).real:.4f} eV, "
      f"quarter level {(v_q.conj() @ H @ v_q).real:.4f} eV")

# Unequal hopping along the axes
unequal = (t, 0.5 * t, 1.7 * t)
H_axes = e0 * identity - sum(h * (m + m.T) for h, m in zip(unequal, moves))
assert np.linalg.norm(H_axes @ v_q - e0 * v_q) < 1e-12
assert abs(np.linalg.eigvalsh(H_axes)[0] - e0 + 2 * sum(unequal)) < 1e-12

# Non-orthogonal orbitals
overlap = 0.02
raw = t - overlap * e0
H_no = e0 * identity - raw * adjacency
S_no = identity + overlap * adjacency
gamma_no = eigh(H_no, S_no, eigvals_only=True)[0] - e0
formula_no = -6 * (raw + overlap * e0) / (1 + 6 * overlap)
assert abs(gamma_no - formula_no) < 1e-11
assert np.linalg.norm(H_no @ v_q - e0 * (S_no @ v_q)) < 1e-12
print(f"overlap s = {overlap:.2f}, raw element h = {raw:.5f} eV: "
      f"Gamma shift {gamma_no:.4f} eV")

# An s level coupled to three p levels through odd image hopping
gap_sp, t_sp = 1.0, t
H_sp = np.kron(np.diag([0, gap_sp, gap_sp, gap_sp]), identity)
for axis, move in enumerate(moves, start=1):
    M = -t * np.eye(4)
    M[0, axis], M[axis, 0] = t_sp, -t_sp
    H_sp = H_sp + np.kron(M, move) + np.kron(M.T, move.T)
basis = np.kron(np.eye(4), v_q[:, None])
sp_shift = np.linalg.eigvalsh(basis.conj().T @ H_sp @ basis)[0]
sp_formula = gap_sp / 2 - np.sqrt(gap_sp**2 / 4 + 12 * t_sp**2)
assert abs(sp_shift - sp_formula) < 1e-12
print(f"p level {gap_sp:.1f} eV above, sp hopping = t: "
      f"quarter-point shift {sp_shift:.4f} eV")


# Supercell levels from sums of the isolated Green function over images
def image_level(theta_factor, stride):
    n = np.arange(-8, 9)
    weights = theta_factor(n)

    def mismatch(D):
        def f(s):
            return np.exp(-D * s) * np.sum(
                weights * ive(np.abs(n) * stride, 2 * V * s))**3
        return quad(f, 0, 25, epsabs=1e-12, limit=300)[0] - 1 / U
    return -brentq(mismatch, 1.0, 5.0, xtol=1e-11)


gamma_sum = image_level(lambda n: np.ones(len(n)), n_cell)
quarter_sum = image_level(lambda n: 1.0 - 2.0 * (n % 2), 2 * n_cell)
assert abs(gamma_sum - E_gamma) < 1e-6
assert abs(quarter_sum - E_quarter) < 1e-6
leading = (6 * green((2 * n_cell, 0, 0), depth)
           / green((0, 0, 0), depth, power=1))
assert abs(leading / (E_quarter + depth) - 1) < 0.25  # farther even images
print(f"leading (200) estimate of quarter error = {leading:.5f} eV")

# Errors against the isolated level for growing cells
for n in (4, 6, 8):
    err_g = cell_level(n, (0, 0, 0), U) + depth
    err_q = cell_level(n, (quarter,) * 3, U) + depth
    assert err_g < 0 < err_q and abs(err_g) > 20 * abs(err_q)
    print(f"L = {n * a:.2f} nm: Gamma error {err_g:.5f} eV, "
          f"quarter error {err_q:.6f} eV")
assert abs(err_q) < 1e-4

# Anisotropic host mass, with the isolated level kept at the same depth
aniso = (3.0, 3.0, 4.5)
U_aniso = 1 / green((0, 0, 0), depth, aniso)
an_g = cell_level(n_cell, (0, 0, 0), U_aniso, aniso) + depth
an_q = cell_level(n_cell, (quarter,) * 3, U_aniso, aniso) + depth
assert abs(an_g) > 10 * abs(an_q)
print(f"anisotropic host hoppings = {aniso} eV")
print(f"anisotropic host: Gamma error {an_g:.4f} eV, "
      f"quarter error {an_q:.4f} eV")

# False host edge if the perfect crystal is also read at the quarter point
false_edge = cell_level(n_cell, (quarter,) * 3, 0.0)
assert abs(false_edge - 6 * V * (1 - np.cos(quarter / n_cell))) < 1e-10
assert abs(cell_level(n_cell, (0, 0, 0), 0.0)) < 1e-10
print(f"host edge misread at quarter point by {false_edge:.4f} eV")


# Electrostatic energy of a unit charge with its images and a background
def madelung(eta):
    total = -np.pi / eta**2 - 2 * eta / np.sqrt(np.pi)
    for m in itertools.product(range(-5, 6), repeat=3):
        r = np.sqrt(sum(c * c for c in m))
        if r > 0:
            G2 = (2 * np.pi * r)**2
            total += erfc(eta * r) / r
            total += 4 * np.pi * np.exp(-G2 / (4 * eta**2)) / G2
    return -total


alpha = madelung(2.0)
assert abs(alpha - madelung(2.5)) < 1e-9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
print(f"cubic Madelung constant = {alpha:.4f}")
for label, eps in (("electronic", 4.0), ("static", 20.0)):
    print(f"charge +1, rough {label} permittivity {eps:.0f}: image energy "
          f"{-alpha * coulomb / (2 * eps * L):.3f} eV")

# Stark shift of the isolated defect in an open box
width = 11
chain = 2 * V * np.eye(width) - V * (np.eye(width, k=1) + np.eye(width, k=-1))
position = np.diag((np.arange(width) - width // 2) * a)
field_MV_cm = 3.0
box_levels = []
for field in (0.0, 0.1 * field_MV_cm):  # 1 MV/cm equals 0.1 V/nm
    box = axis_sum([chain + field * position, chain, chain])
    centre = (width**3) // 2
    box[centre, centre] -= U
    box_levels.append(eigh(box, eigvals_only=True, subset_by_index=[0, 0])[0])
stark = box_levels[1] - box_levels[0]
assert stark < 0 and abs(box_levels[0] + depth) < 0.05  # finite open box
print(f"gate field {field_MV_cm:.1f} MV/cm: Stark shift {stark:.6f} eV")
T_use = 358.0
print(f"thermal energy at {T_use:.0f} K = {const.k * T_use / const.e:.4f} eV")

print("verified")
```

Printed output:

```
host hopping V = 3.00 eV, host spacing a = 0.25 nm
supercell edge L = 1.00 nm, isolated level = -2.0000 eV
host band mass = 0.203 electron masses
defect site lowering U = 16.219 eV
decay length 1/kappa = 0.314 nm
nearest-image hopping t = 0.05426 eV
nearest-neighbour Gamma shift -6t = -0.3256 eV
nearest-neighbour band width 12t = 0.6511 eV
defect band mean = -1.9894 eV
band mean minus isolated level = 0.0106 eV
full host model, Gamma level = -2.3671 eV
full host model, quarter-point level = -1.9939 eV
shell (1, 0, 0): 6 images, quarter sum 0, hopping 0.05426 eV, Gamma part -0.3256 eV
shell (1, 1, 0): 12 images, quarter sum 0, hopping 0.00459 eV, Gamma part -0.0551 eV
shell (1, 1, 1): 8 images, quarter sum 0, hopping 0.00078 eV, Gamma part -0.0062 eV
shell (2, 0, 0): 6 images, quarter sum -6, hopping -0.00078 eV, Gamma part 0.0047 eV
torus model: Gamma level -2.3256 eV, quarter level -2.0000 eV
overlap s = 0.02, raw element h = 0.09426 eV: Gamma shift -0.2907 eV
p level 1.0 eV above, sp hopping = t: quarter-point shift -0.0342 eV
leading (200) estimate of quarter error = 0.00650 eV
L = 1.00 nm: Gamma error -0.36712 eV, quarter error 0.006054 eV
L = 1.50 nm: Gamma error -0.04872 eV, quarter error 0.000174 eV
L = 2.00 nm: Gamma error -0.00699 eV, quarter error 0.000005 eV
anisotropic host hoppings = (3.0, 3.0, 4.5) eV
anisotropic host: Gamma error -0.4916 eV, quarter error 0.0117 eV
host edge misread at quarter point by 1.3702 eV
cubic Madelung constant = 2.8373
charge +1, rough electronic permittivity 4: image energy -0.511 eV
charge +1, rough static permittivity 20: image energy -0.102 eV
gate field 3.0 MV/cm: Stark shift -0.000242 eV
thermal energy at 358 K = 0.0309 eV
verified
```
